At what pressure do the GaAs X valleys cross Gamma?

**Question.** At zero pressure the lowest conduction-band minimum of GaAs lies at Γ, the centre of the Brillouin zone, and the X valleys lie higher. Squeezing the crystal equally from all sides brings the two together. How much pressure puts the X valleys below the Γ minimum, how does that pressure depend on the material data, and how far can a straight-line estimate be trusted?

**Answer.** The estimate needs one energy and two slopes. The energy is the separation of the valleys at zero pressure. The slopes say how fast each gap changes with pressure, and they are taken from measurement, not derived here. The case is bulk zinc-blende GaAs at 300 K.

**What hydrostatic pressure does to the valleys**

Count pressure P as positive in compression and strain as positive in extension. Hydrostatic pressure means that the three normal stresses all equal −P and the shear stresses vanish. For a cubic crystal, Hooke's law for two of the normal stresses reads

−P = C11 e_xx + C12 (e_yy + e_zz)

−P = C11 e_yy + C12 (e_xx + e_zz).

Subtracting the second from the first gives

0 = (C11 − C12)(e_xx − e_yy).

A stable cubic crystal has C11 > C12, so e_xx = e_yy. The same argument for another pair of axes makes all three normal strains equal to a common value e. The shear strains vanish because the shear stresses do. The first equation becomes −P = (C11 + 2C12) e, and the relative volume change is

e_xx + e_yy + e_zz = 3e = −P/B, with B = (C11 + 2C12)/3.

Here B is the bulk modulus. The crystal shrinks but stays cubic. The three X valleys, which lie along the three cube axes, therefore remain equivalent and move together. One slope is enough for all of them.

Let E_Γ and E_X be the energies of the minima, both measured from the top of the valence band at the same pressure. They are then the two gaps that experiments follow. Let g_Γ and g_X be their pressure coefficients, that is, their derivatives with respect to P. To first order in pressure,

E_Γ(P) = E_Γ(0) + g_Γ P

E_X(P) = E_X(0) + g_X P.

Each coefficient can also be expressed as an energy shift per unit volume strain, called a deformation potential a. A gap that changes by a times the volume strain changes by −aP/B, so g = −a/B and a = −B g.

**The crossing pressure**

Write D = E_X(0) − E_Γ(0) for the separation at zero pressure. Subtracting the two gaps gives

E_X(P) − E_Γ(P) = D − (g_Γ − g_X) P.

The valence-band top has dropped out, because both gaps were measured from it. Its own motion under pressure need not be known. The separation vanishes at

P_c = D/(g_Γ − g_X).

For g_Γ > g_X the X valleys are lower at every pressure above P_c within this linear model. The crossing pressure is proportional to the separation and inversely proportional to the closing rate g_Γ − g_X.

Rough typical values for GaAs at room temperature are

D = 0.48 eV, g_Γ = 0.11 eV/GPa, g_X = −0.013 eV/GPa.

The X coefficient is negative, so subtracting it adds to the closing rate:

g_Γ − g_X = 0.11 + 0.013 = 0.123 eV/GPa

P_c = 0.48/0.123 = 3.9 GPa.

This is 39 kbar, or 1.33 × 10⁻⁴ hartree/bohr³ in atomic units.

**Which valley does the moving?**

At 3.9 GPa the Γ gap has risen by 0.11 × 3.90 = 0.429 eV, and the X gap has fallen by 0.013 × 3.90 = 0.051 eV. Together these close the original 0.48 eV. Starting from a rough Γ gap of 1.42 eV, both gaps are then 1.85 eV.

So the rise of Γ supplies 89 percent of the closing, and the X valleys fall "below Γ" mainly because Γ climbs past them. This division refers to energies measured from the valence-band top. Another reference level would divide the motion differently but would leave P_c unchanged.

The small X coefficient still matters. If the X gap were held fixed while D and g_Γ kept their values, the crossing would come at 0.48/0.11 = 4.36 GPa, almost half a GPa higher.

The same slopes can be read as deformation potentials. With the rough elastic constants C11 = 119 GPa and C12 = 54 GPa, the bulk modulus is

B = (119 + 2 × 54)/3 = 75.7 GPa.

The Γ gap then has a = −75.7 × 0.11 = −8.3 eV, and the X gap has a = +0.98 eV. Compression is a negative volume strain, so it raises the first gap and lowers the second.

**Could the L valleys get there first?**

GaAs also has L valleys, which at zero pressure lie between Γ and X. Their gap has a coefficient g_L between the other two. Let D_L be their height above Γ at zero pressure. Their crossing with Γ comes at

P_L = D_L/(g_Γ − g_L).

Suppose first that P_L < P_c. At a pressure between the two, L is already below Γ while Γ is still below X, so L is the lowest valley. Suppose instead that P_L > P_c. Up to P_c, L lies above Γ. At P_c, where Γ and X coincide, L therefore lies above X as well. Beyond P_c the difference E_L − E_X grows, because g_L > g_X. In this second case L is never the lowest valley.

With the rough values D_L = 0.29 eV and g_L = 0.055 eV/GPa,

P_L = 0.29/(0.110 − 0.055) = 5.27 GPa,

which is above 3.9 GPa. With these values the minimum passes directly from Γ to X. At that moment L is higher by 0.29 − 0.055 × 3.90 = 0.075 eV. With the slopes and D held fixed, L would intervene if D_L were smaller than 0.055 × 3.90 = 0.21 eV. With D_L and the other inputs held fixed, it would intervene if g_L were smaller than 0.110 − 0.29/3.90 = 0.036 eV/GPa, so the order of the valleys rests on the rough value of g_L.

**How uncertain is the estimate?**

Write g = g_Γ − g_X for the closing rate. Taking the logarithm of P_c = D/g and differentiating gives

dP_c/P_c = dD/D − (dg_Γ − dg_X)/g.

If the three input errors are independent, the cross terms average to zero when this expression is squared. The relative uncertainty is then

δP_c/P_c = √[(δD/D)² + (δg_Γ² + δg_X²)/g²].

Assign errors of 0.02 eV to D, 0.005 eV/GPa to g_Γ and 0.003 eV/GPa to g_X. These are assumed sizes for the illustration. The separation contributes 0.02/0.48 = 4.2 percent. The slopes contribute √(0.005² + 0.003²)/0.123 = 4.7 percent. Added in quadrature they give 6.3 percent of P_c, or 0.25 GPa.

Temperature enters through D. A rough low-temperature separation is 0.46 eV. With both slopes held at their room-temperature values, the crossing moves to 0.46/0.123 = 3.74 GPa, a change smaller than the input uncertainty.

**How straight are the lines?**

Take the slopes to describe the start of the compression. A crystal becomes stiffer as it is squeezed. Equal steps of pressure then produce smaller and smaller steps of volume. If the gaps follow the volume, they bend as functions of pressure.

To size this effect, let the bulk modulus grow linearly, B(P) = B + B′P, with B now its zero-pressure value and B′ a pure number. By the definition of the bulk modulus,

d(ln V) = −dP/(B + B′P).

Integrating from zero pressure, where the volume is V₀, gives

ln(V/V₀) = −(1/B′) ln(1 + B′P/B).

Now assume that the gaps are linear in ln V. To reproduce the measured initial slopes, the separation must be

E_X − E_Γ = D + (g_Γ − g_X) B ln(V/V₀),

since ln(V/V₀) starts out as −P/B. Setting this to zero and inserting the volume gives

D/(g_Γ − g_X) = (B/B′) ln(1 + B′P/B).

The left side is the straight-line result P_c. Multiplying by B′/B, taking the exponential and solving for P,

P = (B/B′)[exp(B′P_c/B) − 1].

For small B′P_c/B, the exponential expands as 1 + x + x²/2, and

P ≈ P_c + B′P_c²/(2B).

The leading correction therefore grows as the square of the crossing pressure. A material with half the separation and the same slopes and elastic data would have one quarter of this correction.

For GaAs take the rough value B′ = 4.5. Then B′P_c/B = 4.5 × 3.90/75.7 = 0.232, and the full formula gives 4.39 GPa.

The choice of ln V is not forced. If the gaps are instead linear in V itself, with the same initial slopes, the crossing condition is 1 − V/V₀ = P_c/B. Inserting V/V₀ = (1 + B′P/B)^(−1/B′) and solving for P gives

P = (B/B′)[(1 − P_c/B)^(−B′) − 1] = 4.52 GPa.

In these two versions bending raises the estimate by 0.5 to 0.6 GPa, more than the assumed input errors do. Gaps linear in the density would give 4.27 GPa. All of this holds only if the slopes are true initial slopes. If they are instead straight-line fits to gaps measured from 0 to 4 GPa, they already contain the bending. In the ln V version the initial Γ slope would then be 0.123 eV/GPa and the crossing would stay at 3.9 GPa. The values 4.39 and 4.52 GPa are results of two model extrapolations, not bounds on the true crossing. A measured curvature of the gaps would be the proper replacement for either assumption.

The order of the valleys survives this bending. In each version all three gaps are linear in one common variable, which grows steadily with pressure. The comparison of Γ, L and X made above carries over with that variable in place of P.

The geometrical change behind all this is modest. With a zero-pressure lattice constant of 5.65 Å, the stiffening law gives 5.56 Å at 3.9 GPa.

**When do the electrons move over?**

Equal band energies do not mean equal electron numbers. The X valleys have larger masses and there are three of them, so they offer many more states near their minima.

Treat each valley as parabolic, with masses m₁, m₂ and m₃ along its principal axes. Let μ be the chemical potential and kT the thermal energy. In atomic units, for electrons dilute enough to follow Boltzmann statistics, a valley with minimum E₀ holds the density

n = [2/(2π)³] exp[(μ − E₀)/kT] ∫ d³q exp[−(q₁²/m₁ + q₂²/m₂ + q₃²/m₃)/(2kT)],

where q is the wavevector measured from the minimum and the factor 2 counts spin. The integral is a product of three Gaussian integrals, each equal to √(2π m_i kT). Hence

n = [2/(2π)³] (2πkT)^(3/2) √(m₁m₂m₃) exp[(μ − E₀)/kT].

For Γ the three masses are equal to m_Γ, and the root is m_Γ^(3/2). The three X valleys together contribute 3√(m_l m_t²), with m_l the mass along the valley axis and m_t the mass across it. Writing this sum as m_X^(3/2) defines

m_X = 3^(2/3) (m_l m_t²)^(1/3).

Dividing the two densities cancels μ and the common factors:

n_X/n_Γ = (m_X/m_Γ)^(3/2) exp[−(E_X − E_Γ)/kT].

Rough masses, in units of the electron mass, are m_Γ = 0.067, m_l = 1.3 and m_t = 0.23. They give m_X = 0.852. At the energy crossing the exponential is 1, and with these masses held fixed the X valleys already hold (0.852/0.067)^(3/2) = 45 times as many electrons as Γ.

The numbers are equal earlier, when the exponential compensates the ratio of states:

E_X − E_Γ = (3/2) kT ln(m_X/m_Γ).

At 300 K, kT = 0.0259 eV and this separation is 0.099 eV. Since the separation also equals D − (g_Γ − g_X)P, the pressure of equal numbers is

P_eq = P_c − (3/2) kT ln(m_X/m_Γ)/(g_Γ − g_X) = 3.90 − 0.099/0.123 = 3.1 GPa.

The transfer is gradual. The ratio n_X/n_Γ changes by a factor e for each kT/(g_Γ − g_X) = 0.21 GPa. For fixed masses, slopes and D, the distance between P_eq and P_c is proportional to temperature as long as the electrons remain dilute.

This matters for a conducting channel. The X masses are larger than m_Γ in every direction, so at equal scattering time an electron in X has the lower mobility. A transport measurement can therefore respond to the X valleys well before the band minima cross. The count covers free electrons only. In a doped crystal the donor levels tied to the heavy X valleys are bound by about 0.03 eV in an effective-mass estimate, which is comparable to kT, and real donors can be deeper. As X comes down these levels capture some electrons, so a measured conductivity reflects the loss of free carriers as well as the transfer between valleys.

Three effects left out of this count can be sized:

- **Filling of the states.** For 10¹⁷ electrons per cm³, divided equally between Γ and X, summing Fermi–Dirac occupations over a three-dimensional grid of wavevectors lowers P_eq by 0.008 GPa.
- **Growth of the Γ mass.** If m_Γ grows in proportion to the Γ gap while the X masses stay fixed, solving the equal-number condition numerically raises P_eq by 0.07 GPa. The same growth lowers the electron ratio at the energy crossing from 45 to about 30.
- **Electrons in L.** The same counting for four L valleys, with rough masses 1.9 and 0.075, puts about 10.5 percent of all electrons there at 3.1 GPa. The remainder is shared equally by Γ and X. This share depends exponentially on the rough value of g_L: with g_L = 0.040 eV/GPa it would be about 41 percent.

None of these alters the crossing of the band minima in the linear model. They concern where the electrons are.

**How does this compare with real GaAs?**

The inputs are rough typical values for the bulk crystal, and none is chosen far from the usual range. The observed change from a Γ to an X minimum occurs at roughly 4 GPa. The straight-line value of 3.9 GPa is of that size, while the two stiffening models lie somewhat higher. This agreement does not show that the gaps are straight, since errors in the slopes and neglected bending can partly offset each other. Zinc-blende GaAs is lost only at a much higher pressure, roughly 17 GPa, so the crossing lies within the range of the phase assumed here.

A real sample or mounted device may break the assumption of equal stress on all sides. Suppose that an extra uniaxial compression t acts along z, while P denotes the mean pressure. Subtracting Hooke's law for x from that for z gives

−t = (C11 − C12)(e_zz − e_xx).

Let the X valley on axis i shift by Ξ_u e_ii in addition to the part set by the volume. The average of this shift over the three valleys is Ξ_u(e_zz + 2e_xx)/3, because e_yy = e_xx. Relative to that average, the valley on the z axis moves by

(2/3) Ξ_u (e_zz − e_xx) = −(2/3) Ξ_u t/(C11 − C12).

To first order, the single Γ minimum of a cubic crystal responds to the volume change alone, so it has no matching shift. With a rough Ξ_u = 6.5 eV and t = 0.1 GPa, the lowest X valley drops by 0.0067 eV. Dividing by the closing rate, the crossing comes 0.05 GPa earlier in mean pressure. For extra compression the shift is proportional to t, so 1 GPa of it would move the crossing by about half a GPa. Extra tension along z would instead lower the other two X valleys, and the crossing would move by half as much. A thin channel also has confinement energies that differ between Γ and X. The confinement energy of X minus that of Γ has to be added to the bulk separation E_X − E_Γ at each pressure. Adding its zero-pressure value to D gives only a first estimate, because confinement energies depend on the masses, and the Γ mass can grow under pressure.

Numbers in the example were calculated in double precision.
